# Knudsen Diffusion Through Parallel Winding Capillaries in a Porous Film: verification in Python

```python
"""Result under test: parallel winding capillaries have the macroscopic
Knudsen diffusivity D_eff = p*D/tau**2 (flux per total film area divided by
the gradient of the gas density inside the pores).
p: pore volume fraction; tau: centreline length / film thickness;
D: diffusivity along the capillary, d*v/3 for a long straight round tube
whose walls reflect by the cosine law (mirror-like reflections raise it);
d: capillary diameter; v: mean thermal speed; N: capillaries per film area;
a: normal cross-section of one capillary.
Internal units: nm and ns. 1 nm^2/ns = 1e-5 cm^2/s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import toeplitz, solveh_banded, eigh_tridiagonal
from scipy.spatial import cKDTree

rng = np.random.default_rng(12345)

# ---------------- inputs of the example ----------------
temperature = 300.0          # K
d = 2.0                      # nm
bend_radius = 10.0           # nm
beta = np.pi / 3             # greatest tilt from the film normal
lattice_x, lattice_y = 5.0, 3.0   # nm
n_arcs = 12
pressure_torr = 0.1
atom_diameter = 0.26         # nm, rough
well_depth_ev = 0.015        # eV, rough
well_width = 0.2             # nm, rough
gamma = 1e-3                 # rough wall-loss probability of a radical

# ---------------- derived formulas ----------------
mass = (const.physical_constants["alpha particle mass"][0]
        + 2 * const.m_e)     # electron binding is negligible here
kT = const.k * temperature
v = np.sqrt(8 * kT / (np.pi * mass))      # m/s equals nm/ns
D = d * v / 3
a = np.pi * d**2 / 4
N = 1 / (lattice_x * lattice_y)
tau = beta / np.sin(beta)
p = N * a * tau
D_eff = p * D / tau**2
arc_chord = 2 * bend_radius * np.sin(beta)
L = n_arcs * arc_chord
path = tau * L

# ---------------- mean speed from the Maxwell distribution ----------------
# speed in units of sqrt(2kT/m)
mean_u = quad(lambda u: 4 / np.sqrt(np.pi) * u**3 * np.exp(-u*u), 0, 12)[0]
assert abs(mean_u * np.sqrt(2 * kT / mass) / v - 1) < 1e-8
# mean inverse speed of atoms leaving a wall (flux-weighted distribution)
inv_u = quad(lambda u: 2 * u**2 * np.exp(-u*u), 0, 12)[0]
assert abs(inv_u / np.sqrt(2 * kT / mass) * v - 1) < 1e-8

# ---------------- flights in a straight tube: cosine law ----------------
# alpha: angle to the axis; phi: angle to the normal in the cross-section
def cosine_average(function):
    def inner(phi):
        return quad(lambda al: function(al, phi) * np.sin(al)**2
                    * np.cos(phi) / np.pi, 0, np.pi)[0]
    return quad(inner, -np.pi / 2, np.pi / 2)[0]

mean_flight = cosine_average(lambda al, ph: d * np.cos(ph) / np.sin(al))
mean_step2 = cosine_average(
    lambda al, ph: (d * np.cos(ph) * np.cos(al) / np.sin(al))**2)
D_from_flights = mean_step2 / (2 * mean_flight / v)
assert abs(mean_flight / d - 1) < 1e-6
assert abs(D_from_flights / D - 1) < 1e-6

# ---------------- real geometry of the winding array ----------------
# The tilt is a triangular wave of the arc length; positions are integrated.
period_path = 4 * bend_radius * beta
n_per = 2000
ds = period_path / n_per
s_mid = (np.arange(3 * n_per) + 0.5) * ds
phase = np.mod(s_mid, period_path) / (period_path / 2)
tilt = beta * np.where(phase < 1, 2 * phase - 1, 3 - 2 * phase)
x_line = np.cumsum(np.sin(tilt)) * ds
z_line = np.cumsum(np.cos(tilt)) * ds
period_z = z_line[-1] / 3
tau_measured = period_path / period_z
assert abs(tau_measured / tau - 1) < 1e-5
shifts = np.arange(-5, 6) * lattice_x
points = np.vstack([np.column_stack([x_line + sh, z_line]) for sh in shifts])
n_points = 400000
sample_xz = np.column_stack([rng.uniform(0, lattice_x, n_points),
                             rng.uniform(period_z, 2 * period_z, n_points)])
sample_y = rng.uniform(-lattice_y / 2, lattice_y / 2, n_points)
distance_xz = cKDTree(points).query(sample_xz)[0]
p_sampled = np.mean(distance_xz**2 + sample_y**2 < d**2 / 4)
# statistical error is about 0.0007
assert abs(p_sampled - p) < 0.004
# neighbouring capillaries do not touch
assert lattice_x * np.cos(beta) > d and lattice_y > d

# ---------------- kinetic transmission, no diffusion law ----------------
def wall_to_beyond(x):
    """Chance that a flight from the wall advances more than x diameters."""
    return (x * x + 0.5) / np.sqrt(x * x + 1) - x

def opening_to_beyond(x):
    """Chance that an entering atom flies freely past x diameters."""
    return (np.sqrt(1 + x * x) - x)**2

def beyond_by_quadrature(x):
    def inner(phi):
        al = np.arctan2(np.cos(phi), x)
        return np.cos(phi) / np.pi * (al / 2 - np.sin(2 * al) / 4)
    return quad(inner, -np.pi / 2, np.pi / 2)[0]

for x_test in (0.3, 1.5, 4.0):
    assert abs(beyond_by_quadrature(x_test) - wall_to_beyond(x_test)) < 1e-8
    # detailed balance between the opening and a ring of wall
    ring_sum = 4 * quad(wall_to_beyond, x_test, x_test + 5)[0]
    drop = opening_to_beyond(x_test) - opening_to_beyond(x_test + 5)
    assert abs(ring_sum - drop) < 1e-8

def transmission(length):
    """Chance to cross a tube; length in diameters.
    The cell size makes the results here about 0.3% too high."""
    n = int(round(length / 0.1))
    h = length / n
    m = np.arange(1, n)
    column = np.empty(n)
    column[0] = 1 - 2 * wall_to_beyond(h / 2)
    column[1:] = wall_to_beyond((m - 0.5) * h) - wall_to_beyond((m + 0.5) * h)
    centre = (np.arange(n) + 0.5) * h
    leave = np.linalg.solve(np.eye(n) - toeplitz(column),
                            wall_to_beyond(length - centre))
    first_hit = -np.diff(opening_to_beyond(np.arange(n + 1) * h))
    return opening_to_beyond(length) + first_hit @ leave

W_full = transmission(path / d)
W_half = transmission(path / d / 2)
# flux per film area at unit density difference, times thickness
D_eff_kinetic = N * a * v / 4 * W_full * L
end_ratio = D_eff_kinetic / D_eff
end_ratio_half = N * a * v / 4 * W_half * (L / 2) / D_eff
# ends matter as (diameter/length) times a logarithm
assert abs(end_ratio - 1) < 0.05
assert abs(end_ratio - 1) < abs(end_ratio_half - 1)
# the added resistance of the second half is free of most of the end effect
added_resistance = (1 / W_full - 1 / W_half) * 4 / (N * a * v)
D_eff_no_ends = (L / 2) / added_resistance
assert abs(D_eff_no_ends / D_eff - 1) < 0.015

# ---------------- finite volumes in film depth z ----------------
n_cells = 200 * n_arcs
h = L / n_cells

def cos_tilt(z):
    zeta = np.mod(z, arc_chord) - arc_chord / 2
    return np.sqrt(1 - (zeta / bend_radius)**2)

link = D * cos_tilt(np.arange(n_cells + 1) * h) / h
link[[0, -1]] *= 2                       # half cells at the two faces
storage = h / cos_tilt((np.arange(n_cells) + 0.5) * h)
diagonal = link[:-1] + link[1:]
off = -link[1:-1]

def solve_profile(diag):
    bands = np.zeros((2, n_cells))
    bands[0, 1:] = off
    bands[1] = diag
    rhs = np.zeros(n_cells)
    rhs[0] = link[0]
    return solveh_banded(bands, rhs)

profile = solve_profile(diagonal)
D_eff_volumes = N * a * link[0] * (1 - profile[0]) * L
assert abs(D_eff_volumes / D_eff - 1) < 1e-3
slow_rate = eigh_tridiagonal(
    diagonal / storage, off / np.sqrt(storage[:-1] * storage[1:]),
    eigvals_only=True, select="i", select_range=(0, 0))[0]
rate_formula = np.pi**2 * (D / tau**2) / L**2
assert abs(slow_rate / rate_formula - 1) < 1e-3

# radical loss at the wall, far face closed; D is that of a straight tube
# (the bends lower the far-face density to about 0.0014)
loss_rate = gamma * v / mean_flight
axis_length = d / np.sqrt(3 * gamma)
depth = axis_length / tau
closed = diagonal + loss_rate * storage
closed[-1] -= link[-1]
radical = solve_profile(closed)
radical_formula = 1 / np.cosh(L / depth)
assert abs(radical[-1] / radical_formula - 1) < 0.01

# ---------------- bends: ray tracing in a tube of constant curvature -------
def bent_tube(R, n=1000000):
    """Mean flight/d and D/(d*v/3) in a torus of centreline radius R.
    Mirror symmetry at each wall point makes successive arc steps
    uncorrelated, so single flights from a uniform wall are enough."""
    r = d / 2
    psi = rng.uniform(0, 2 * np.pi, n)
    keep = rng.uniform(0, R + r, n) < R + r * np.cos(psi)
    psi = psi[keep]
    n = psi.size
    sin2 = rng.uniform(0, 1, n)
    cn, sn = np.sqrt(1 - sin2), np.sqrt(sin2)
    eta = rng.uniform(0, 2 * np.pi, n)
    cp, sp = np.cos(psi), np.sin(psi)
    ux = -cn * cp - sn * np.sin(eta) * sp
    uy = sn * np.cos(eta)
    uz = -cn * sp + sn * np.sin(eta) * cp
    px, pz = R + r * cp, r * sp
    b = px * ux + pz * uz
    A0 = px**2 + pz**2 + R**2 - r**2
    # wall crossing: t^3 + c2 t^2 + c1 t + c0 = 0, start point divided out
    c2 = 4 * b
    c1 = 4 * b**2 + 2 * A0 - 4 * R**2 * (ux**2 + uy**2)
    c0 = 4 * b * A0 - 8 * R**2 * px * ux
    P = c1 - c2**2 / 3
    Q = 2 * c2**3 / 27 - c2 * c1 / 3 + c0
    disc = Q**2 / 4 + P**3 / 27
    t = np.empty(n)
    one = disc > 0
    big = np.abs(Q[one]) / 2 + np.sqrt(disc[one])
    w = -np.where(Q[one] >= 0, 1.0, -1.0) * np.cbrt(big)
    t[one] = w - P[one] / (3 * w) - c2[one] / 3
    three = ~one
    amp = 2 * np.sqrt(-P[three] / 3)
    arg = np.clip(3 * Q[three] / (P[three] * amp), -1, 1)
    ang = np.arccos(arg) / 3
    roots = np.array([amp * np.cos(ang - 2 * np.pi * k / 3) - c2[three] / 3
                      for k in range(3)])
    t[three] = np.min(np.where(roots > 0, roots, np.inf), axis=0)
    good = np.isfinite(t) & (t >= 0)
    assert np.mean(good) > 0.9999        # grazing round-off only
    t, ux, uy, px = t[good], ux[good], uy[good], px[good]
    arc = R * np.arctan2(t * uy, px + t * ux)
    return np.mean(t) / d, np.mean(arc**2) / (2 * np.mean(t)) / (d / 3)

bend_results = {R: bent_tube(R) for R in (bend_radius, 100.0, 1000.0)}
for flight_ratio, _ in bend_results.values():
    assert abs(flight_ratio - 1) < 0.01
bend_factor = bend_results[bend_radius][1]
deviation = [abs(1 - bend_results[R][1]) for R in (bend_radius, 100., 1000.)]
assert deviation[0] > deviation[1] > deviation[2]
assert deviation[2] < 0.06               # rare long flights are poorly sampled;
# the true ratio at 1000 nm is about 0.99

# ---------------- sizes of other neglected effects ----------------
pressure = pressure_torr * const.torr
free_path = kT / (np.sqrt(2) * np.pi * (atom_diameter * 1e-9)**2 * pressure)
size_factor = ((d - atom_diameter) / d)**3
layer_share = 1 - (1 - 2 * well_width / d)**2
extra_gas = layer_share * (np.exp(well_depth_ev * const.e / kT) - 1)
wavelength = const.h / np.sqrt(2 * np.pi * mass * kT) * 1e9

# ---------------- output ----------------
cm = 1e-5                                # nm^2/ns to cm^2/s
def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())

show("temperature", temperature, "K")
show("capillary diameter d", d, "nm")
show("bend radius", bend_radius, "nm")
show("greatest tilt", np.degrees(beta), "degrees")
show("lattice spacing in winding plane", lattice_x, "nm")
show("lattice spacing across winding plane", lattice_y, "nm")
show("number of arcs", n_arcs, "", "d")
show("film thickness L", L, "nm")
show("capillary path length", path, "nm")
show("path-length ratio tau", tau)
show("capillaries per film area N", N, "nm^-2")
show("normal section a", a, "nm^2")
show("tube section per film area N a", N * a)
show("porosity p = N a tau", p)
show("porosity from random points", p_sampled)
show("helium atom mass", mass, "kg", ".5g")
show("mean thermal speed v", v, "m/s")
show("mean flight length, quadrature", mean_flight, "nm")
show("mean square axial step, quadrature", mean_step2, "nm^2")
show("D = d v/3", D * cm, "cm^2/s")
show("D from flight integrals", D_from_flights * cm, "cm^2/s")
show("D/tau^2 (spreading inside pores)", D / tau**2 * cm, "cm^2/s")
show("D_eff = p D/tau^2", D_eff * cm, "cm^2/s")
show("D_eff = p D/tau^2, SI", D_eff * 1e-9, "m^2/s")
show("D_eff from finite volumes", D_eff_volumes * cm, "cm^2/s")
show("kinetic transmission probability", W_full)
show("D_eff kinetic, with ends", D_eff_kinetic * cm, "cm^2/s")
show("ratio kinetic/formula, full film", end_ratio)
show("ratio kinetic/formula, half film", end_ratio_half)
show("D_eff kinetic, ends removed", D_eff_no_ends * cm, "cm^2/s")
show("slowest relaxation time, formula", 1 / rate_formula, "ns")
show("slowest relaxation time, volumes", 1 / slow_rate, "ns")
for R, (_, ratio) in bend_results.items():
    show(f"sampled D bent/D straight at bend radius {R:g} nm", ratio, "", ".3f")
show("D_eff with constant-bend estimate", D_eff * bend_factor * cm,
     "cm^2/s", ".3g")
show("gas pressure", pressure_torr, "Torr")
show("rough helium diameter", atom_diameter, "nm")
show("gas mean free path", free_path * 1e3, "mm", ".2g")
show("mean free path / d", free_path * 1e9 / d, "", ".2g")
show("flow factor from atom size", size_factor, "", ".2g")
show("rough wall well depth", well_depth_ev, "eV")
show("rough wall well width", well_width, "nm")
show("extra gas held by well / free gas, atom size ignored", extra_gas, "", ".2g")
show("thermal wavelength", wavelength, "nm", ".2g")
show("rough radical loss probability", gamma)
show("radical decay length along axis", axis_length, "nm", ".3g")
show("radical decay depth in film", depth, "nm", ".3g")
show("radical density at closed far face / entrance, straight-tube D", radical[-1], "", ".3g")
show("same from 1/cosh(L/depth)", radical_formula, "", ".3g")
print("all tests passed")
```

Output:

```
temperature: 300 K
capillary diameter d: 2 nm
bend radius: 10 nm
greatest tilt: 60 degrees
lattice spacing in winding plane: 5 nm
lattice spacing across winding plane: 3 nm
number of arcs: 12
film thickness L: 207.8 nm
capillary path length: 251.3 nm
path-length ratio tau: 1.209
capillaries per film area N: 0.06667 nm^-2
normal section a: 3.142 nm^2
tube section per film area N a: 0.2094
porosity p = N a tau: 0.2533
porosity from random points: 0.2533
helium atom mass: 6.6465e-27 kg
mean thermal speed v: 1260 m/s
mean flight length, quadrature: 2 nm
mean square axial step, quadrature: 2.667 nm^2
D = d v/3: 0.008398 cm^2/s
D from flight integrals: 0.008398 cm^2/s
D/tau^2 (spreading inside pores): 0.005744 cm^2/s
D_eff = p D/tau^2: 0.001455 cm^2/s
D_eff = p D/tau^2, SI: 1.455e-07 m^2/s
D_eff from finite volumes: 0.001455 cm^2/s
kinetic transmission probability: 0.01038
D_eff kinetic, with ends: 0.001424 cm^2/s
ratio kinetic/formula, full film: 0.9787
ratio kinetic/formula, half film: 0.9594
D_eff kinetic, ends removed: 0.001453 cm^2/s
slowest relaxation time, formula: 7.621 ns
slowest relaxation time, volumes: 7.621 ns
sampled D bent/D straight at bend radius 10 nm: 0.898
sampled D bent/D straight at bend radius 100 nm: 0.964
sampled D bent/D straight at bend radius 1000 nm: 0.974
D_eff with constant-bend estimate: 0.00131 cm^2/s
gas pressure: 0.1 Torr
rough helium diameter: 0.26 nm
gas mean free path: 1 mm
mean free path / d: 5.2e+05
flow factor from atom size: 0.66
rough wall well depth: 0.015 eV
rough wall well width: 0.2 nm
extra gas held by well / free gas, atom size ignored: 0.28
thermal wavelength: 0.05 nm
rough radical loss probability: 0.001
radical decay length along axis: 36.5 nm
radical decay depth in film: 30.2 nm
radical density at closed far face / entrance, straight-tube D: 0.00205
same from 1/cosh(L/depth): 0.00205
all tests passed
```
